# Image-Force Lowering of a Schottky Barrier in 4H-SiC

## The question

A flat metal contact lies on n-type 4H-SiC and is reverse biased. The metal fills $x<0$ and the semiconductor fills $x>0$. Just inside the semiconductor, the electric field has magnitude $\mathcal E=2$ MV/cm and points towards the metal.

Treat the metal as a perfect conductor with a sharp plane surface, and the semiconductor as a uniform, isotropic dielectric of relative permittivity $\kappa=9.7$. Let $e>0$ be the elementary charge, so that the electron has charge $-e$, and define

$$
C=\frac{e^2}{4\pi\varepsilon_0}=1.440\ \text{eV nm},\qquad F=e\mathcal E .
$$

Energies are in eV and lengths in nm, the natural scales of a contact barrier. Without the image force, the barrier at $x=0$ has height $\Phi$ above the Fermi level of the metal.

## (a) The image energy

**Find the force that the metal exerts on an electron at distance $x$, and from it the potential energy. Take the energy as zero far from the metal, with the applied field left out.**

**Answer.** The electron draws positive charge to the metal surface. To find the field of this charge, replace the metal by a charge $+e$ at the mirror point $-x$, in a medium that has permittivity $\kappa$ everywhere. At a point in the semiconductor, let $r_1$ be the distance to the electron and $r_2$ the distance to the mirror point. The potential is

$$
V=\frac{e}{4\pi\varepsilon_0\kappa}\left(-\frac1{r_1}+\frac1{r_2}\right).
$$

Every point of the surface has $r_1=r_2$, so $V=0$ there, as a grounded conductor requires. The added charge lies outside the semiconductor, so the only source within $x>0$ is still the electron. The potential also vanishes far away. These conditions fix the solution of Poisson's equation uniquely, so $V$ is the potential in the semiconductor.

The first term is the electron's own field and exerts no net force on it. The second is the field of the surface charge. The two charges are $2x$ apart, so the attraction has magnitude

$$
\frac{C}{\kappa(2x)^2}=\frac{C}{4\kappa x^2}.
$$

It points towards the metal, so its $x$ component is negative. With force equal to minus the gradient of energy,

$$
-\frac{dW_{\rm im}}{dx}=-\frac{C}{4\kappa x^2},
\qquad
\frac{dW_{\rm im}}{dx}=\frac{C}{4\kappa x^2}.
$$

Integrating from infinity, where $W_{\rm im}=0$, gives

$$
W_{\rm im}(x)=\int_\infty^x\frac{C}{4\kappa s^2}\,ds
=\left[-\frac{C}{4\kappa s}\right]_\infty^x
=-\frac{C}{4\kappa x}.
$$

Two fixed charges at separation $2x$ would have energy $-C/(2\kappa x)$, twice as large in magnitude. The difference arises because the image is not fixed. When the electron is at $s$, the image is at $-s$ and the separation is $2s$. Had the positive charge stayed at $-x$, the separation would have been $s+x$, which is smaller for $s>x$. The attraction during removal would then have been stronger, and more work would have been needed.

A numerical test confirms this factor without assuming an image. The induced charge on a grounded disc of radius 200 nm was found from the condition of zero potential on the disc. The resulting force was integrated from 0.5 to 2.0 nm for $\kappa=1$. The work divided by $C$ was 0.3750 nm$^{-1}$, in agreement with

$$
\frac14\left(\frac1{0.5}-\frac1{2.0}\right)\text{nm}^{-1}=0.3750\ \text{nm}^{-1}.
$$

The pair energy $-C/(2\kappa x)$, evaluated at the two ends, would give 0.7500 nm$^{-1}$.

## (b) The top of the barrier

**Assume that the applied field is constant near the contact. Find the position $x_m$ of the barrier top and the lowering $\Delta=\Phi-W(x_m)$. What happens if the field is reversed?**

**Answer.** The field points in the $-x$ direction. The electron is negative, so its force from this field is $+F$, away from the metal. The corresponding energy is $-Fx$, because $-d(-Fx)/dx=+F$. Electrostatics is linear, so this energy adds to the image energy:

$$
W(x)=\Phi-\frac{C}{4\kappa x}-Fx .
$$

The given $\mathcal E$ is already the field inside the semiconductor. It must not be divided by $\kappa$ again. The permittivity in the second term describes something else: the screening of the interaction between the electron and the surface charge.

At a stationary point,

$$
\frac{dW}{dx}=\frac{C}{4\kappa x^2}-F=0 .
$$

Multiplying by $x^2/F$ gives $x^2=C/(4\kappa F)$. Since the electron is at positive $x$,

$$
x_m=\sqrt{\frac{C}{4\kappa F}} .
$$

The second derivative is

$$
\frac{d^2W}{dx^2}=-\frac{C}{2\kappa x^3}<0,
$$

so the point is a maximum. There the pull towards the metal balances the push of the field.

The lowering is the sum of the two subtracted terms:

$$
\Delta=\frac{C}{4\kappa x_m}+Fx_m .
$$

Multiplying the balance condition $C/(4\kappa x_m^2)=F$ by $x_m$ shows that these terms are equal. Hence

$$
\Delta=2Fx_m
=2F\sqrt{\frac{C}{4\kappa F}}
=\sqrt{\frac{4F^2C}{4\kappa F}}
=\sqrt{\frac{CF}{\kappa}} .
$$

In terms of the field, $CF=e^3\mathcal E/(4\pi\varepsilon_0)$, so the same result reads

$$
\Delta=e\sqrt{\frac{e\mathcal E}{4\pi\varepsilon_0\kappa}} .
$$

As $F$ tends to zero, the lowering vanishes and the top moves far from the metal. As $\kappa$ grows, the image attraction is screened, and the lowering again tends to zero. In that case the top approaches the metal, where the continuum model eventually fails.

If the field is reversed, its force on the electron is $-F$ and its energy is $+Fx$. Then

$$
\frac{dW}{dx}=\frac{C}{4\kappa x^2}+F>0
$$

at every $x>0$. Both forces point towards the metal, so nothing balances the image attraction and there is no maximum. The formula for $\Delta$ does not apply to this case.

## (c) Numerical values

**Evaluate $x_m$ and $\Delta$ for the stated contact.**

**Answer.** One centimetre is $10^7$ nm, so the field corresponds to a force

$$
F=\frac{2\times10^6\ \text{eV}}{10^7\ \text{nm}}=0.200\ \text{eV/nm}.
$$

The position of the top is

$$
x_m=\sqrt{\frac{1.440}{4\times9.7\times0.200}}\ \text{nm}=0.431\ \text{nm}.
$$

The lowering is

$$
\Delta=\sqrt{\frac{1.440\times0.200}{9.7}}\ \text{eV}
=\sqrt{0.02969}\ \text{eV}=0.172\ \text{eV},
$$

or $2.76\times10^{-20}$ J. To the accuracy that the model deserves, $\Delta\approx0.17$ eV.

The image energy and the field energy each contribute 0.0862 eV. A direct numerical search for the maximum of $W$, used as a test of the formulas, gives the same position and lowering.

## (d) Dependence on field and permittivity

**Find the lowering at 0.5 MV/cm. Then find its value at 2 MV/cm if $\kappa$ is replaced first by 1 and then by 6.5.**

**Answer.** At fixed permittivity, $\Delta\propto\sqrt F$. A quarter of the field gives half the lowering:

$$
\Delta(0.5\ \text{MV/cm})=\sqrt{\frac14}\times0.1723\ \text{eV}=0.086\ \text{eV}.
$$

Since $x_m\propto1/\sqrt F$, the top is then twice as far from the metal. The energy $Fx_m$ therefore halves: the force is four times smaller but acts over twice the distance.

Setting $\kappa=1$ at the original field gives

$$
\Delta=\sqrt{1.440\times0.200}\ \text{eV}=0.537\ \text{eV}.
$$

This is too large by a factor $\sqrt{9.7}$, because the image force has been left unscreened.

For the trial value $\kappa=6.5$,

$$
\Delta=\sqrt{\frac{1.440\times0.200}{6.5}}\ \text{eV}=0.2105\ \text{eV}.
$$

The field in the semiconductor is held fixed in this comparison. If the applied voltage were held fixed instead, changing the permittivity could also change the field, and that change would have to be included.

## (e) A field that varies with depth

**The semiconductor has a uniform density $N=10^{17}$ cm$^{-3}$ of fully ionized donors. Use the depletion approximation to estimate the error made by taking the field as constant.**

**Answer.** In the depletion approximation there are no mobile carriers for $0<x<w$, and the field vanishes at $x=w$. The charge density is $+eN$. Let $\mathcal E(x)$ be the magnitude of the field, so that its $x$ component is $-\mathcal E(x)$. Gauss's law gives

$$
\frac{d(-\mathcal E(x))}{dx}=\frac{eN}{\kappa\varepsilon_0},
\qquad
\mathcal E(x)=\mathcal E-\frac{eN}{\kappa\varepsilon_0}x .
$$

The condition $\mathcal E(w)=0$ gives the depletion width, and the field can then be written in terms of it:

$$
w=\frac{\kappa\varepsilon_0\mathcal E}{eN},
\qquad
\mathcal E(x)=\mathcal E\left(1-\frac xw\right).
$$

To insert numbers, use $\mathcal E=F/e$ and $e^2/\varepsilon_0=4\pi C$:

$$
w=\frac{\kappa\varepsilon_0F}{e^2N}=\frac{\kappa F}{4\pi CN}.
$$

One cubic centimetre is $10^{21}$ nm$^3$, so $N=10^{-4}$ nm$^{-3}$, and

$$
w=\frac{9.7\times0.200}{4\pi\times1.440\times10^{-4}}\ \text{nm}
\approx1072\ \text{nm}.
$$

The force on the electron is now $F(1-x/w)$. Its energy is minus the integral of this force from the contact:

$$
-\int_0^x F\left(1-\frac sw\right)ds
=-Fx+\frac{Fx^2}{2w}.
$$

The new term is positive. It raises the barrier top and reduces the lowering. To first order in this small term, it may be evaluated at the old $x_m$. The top does move slightly, but $dW/dx=0$ at the old top, so the movement changes the height only at second order. Therefore

$$
\delta\Delta\approx-\frac{Fx_m^2}{2w}
=-\frac{0.200\times(0.4308)^2}{2\times1072}\ \text{eV}
=-1.7\times10^{-5}\ \text{eV}.
$$

The direct search with the varying field gives the same change to these digits. Using $\Delta=2Fx_m$, the change relative to the lowering is

$$
\frac{\delta\Delta}{\Delta}\approx-\frac{Fx_m^2/(2w)}{2Fx_m}
=-\frac{x_m}{4w}\approx-1.0\times10^{-4}.
$$

The constant field is a good approximation here because $x_m\ll w$. At fixed doping, $w\propto F$ and $x_m\propto F^{-1/2}$, so $x_m/w\propto F^{-3/2}$. The approximation therefore becomes worse as the field falls.

The full band bending is found by setting $x=w$ in the field energy. Its magnitude is $Fw-Fw/2=Fw/2=107$ eV. This large energy is spread over the whole depletion layer, while the barrier top is set within the first half nanometre.

The donor charge has been smoothed into a uniform background. At this density there is on average one donor in $10^4$ nm$^3$, so a donor close to the contact can alter the barrier locally. The small correction above does not describe such fluctuations.

## (f) The effect on thermionic current

**Take $\Phi=1.50$ eV and a temperature $T=300$ K. By what factor does the image force increase the current of electrons passing from the metal over the barrier? Use a parabolic band with the same mass $m$ on both sides. Assume that every electron with enough energy for motion along $x$ crosses, and that no other electron does.**

**Answer.** Measure energies from the Fermi level of the metal. Let $E$ be the total energy less the kinetic energy $\epsilon$ of motion parallel to the surface. With equal masses and a plane contact, $E$ and $\epsilon$ are separately conserved.

The particle flux per unit area is the sum of $v_x$ over occupied states moving towards the contact:

$$
J=\frac{2}{h^3}\int v_x f\,dp_x\,dp_y\,dp_z,
\qquad
f=\frac1{1+e^{(E+\epsilon)/kT}} .
$$

The factor 2 counts spin. For motion along $x$, $dE=(p_x/m)\,dp_x=v_x\,dp_x$. For parallel motion, $\epsilon=p_\parallel^2/(2m)$, so a ring in momentum space has area $2\pi p_\parallel\,dp_\parallel=2\pi m\,d\epsilon$. Thus

$$
J=\frac{4\pi m}{h^3}\int_B^\infty dE\int_0^\infty
\frac{d\epsilon}{1+e^{(E+\epsilon)/kT}},
$$

where $B$ is the height of the barrier top. The inner integral is

$$
\left[-kT\ln\left(1+e^{-(E+\epsilon)/kT}\right)\right]_0^\infty
=kT\ln\left(1+e^{-E/kT}\right).
$$

Here $kT=0.02585$ eV, and the lowered top is at

$$
B=\Phi-\Delta=(1.500-0.172)\ \text{eV}=1.328\ \text{eV}.
$$

Since $B\gg kT$, the exponential is very small throughout the range of integration, and $\ln(1+u)\approx u$ may be used:

$$
J\approx\frac{4\pi mkT}{h^3}\int_B^\infty e^{-E/kT}dE
=\frac{4\pi m(kT)^2}{h^3}e^{-B/kT}.
$$

Taking the ratio for $B=\Phi-\Delta$ and $B=\Phi$ cancels the prefactor:

$$
\frac{J(\Phi-\Delta)}{J(\Phi)}
=\frac{e^{-(\Phi-\Delta)/kT}}{e^{-\Phi/kT}}
=e^{\Delta/kT}
=e^{0.1723/0.02585}\approx785 .
$$

Numerical integration of the logarithmic expression confirms the factor. A barrier change of about 11% thus changes this current by nearly three orders of magnitude, because $\Delta$ is several times $kT$.

The exponential also magnifies uncertainty in the lowering. With the trial permittivity 6.5, $\Delta$ is larger by $0.2105-0.1723=0.0382$ eV. The current over the barrier is then larger by a further factor $e^{0.0382/0.02585}\approx4.4$. The value 785 is therefore best read as "several hundred or more", not as a prediction to three digits.

Nor is it the increase in total leakage. Electrons can also tunnel through the barrier. Without the image term, the barrier $\Phi-Fx$ falls to the Fermi level at $x=\Phi/F=7.5$ nm, and it is thinner for electrons of higher energy. At this field tunnelling dominates: in a WKB estimate it exceeds the current over the top by a factor of about $5\times10^6$ for an electron mass of 0.4 free-electron masses, and about 200 for the free-electron mass. For $\kappa=9.7$, a WKB estimate with an electron mass of 0.4 or 1 times the free-electron mass shows the image force raising the total current by only about a factor of 3 or 7 respectively. The factor 785 applies only to the small part that passes over the top, and there only under the assumed sharp step from zero to full transmission. The top is so sharply curved that quantum mechanics smears this step over an energy scale of about 0.07 eV for mass 0.4, more than twice $kT$.

## (g) How far can the result be trusted?

**Comment on the use of a sharp metal surface and a single permittivity.**

**Answer.** The top lies 0.43 nm from the ideal metal plane. This is little more than twice the Si–C bond length, which is roughly 0.19 nm. On that scale, the metal surface is not a mathematical plane, and the semiconductor is not a structureless medium. The divergence of $-C/(4\kappa x)$ at $x=0$ is a clear sign that the model cannot hold right up to the metal.

A lower field moves the top outwards and makes the continuum description more reasonable. The constant-field approximation of part (e) then becomes worse, but for the stated doping it is still good at 0.5 MV/cm, where $x_m/w$ is only about 0.003.

The permittivity raises a separate question. A static value includes the displacement of the ions. If an electron passes too quickly for the ions to follow, the response is weaker and a smaller $\kappa$ may be more suitable. A thermal electron crosses the region of the top, about 1 nm wide, in roughly 5 to 10 fs, while the optical phonon period is roughly 35 fs. The ions probably respond only in part, so the static value may understate the lowering. The value 6.5 in part (d) was chosen to show the sensitivity, not derived as the correct dynamic response. It changes the lowering from 0.17 to 0.21 eV.

The answer $\Delta\approx0.17$ eV is thus the lowering for the stated field and permittivity within the classical image-force model. Further digits would check the arithmetic but would not describe a real contact more accurately. The numerical output below lists the values used.

## Computed results

```
Field at contact: 2.0 MV/cm
Force F from field: 0.200 eV/nm
Relative permittivity: 9.7 (dimensionless)
Coulomb constant C: 1.43996 eV nm
C F/kappa: 0.029690 eV^2
Position of top, formula: 0.4308 nm
Position of top, search: 0.4308 nm
Image part of lowering: 0.0862 eV
Field part of lowering: 0.0862 eV
Total lowering, formula: 0.1723 eV
Total lowering, search: 0.1723 eV
Total lowering, converted: 2.761e-20 J
Disc radius in image test: 200 nm
Image test distances: 0.5 to 2.0 nm
Largest relative force error: 6.7e-07 (dimensionless)
Work/C, solved charge, kappa=1: 0.3750 1/nm
Work/C, moving image, kappa=1: 0.3750 1/nm
Work/C, fixed charges, kappa=1: 0.7500 1/nm
Field for scaling test: 0.5 MV/cm
Lowering at that field: 0.0862 eV
Donor density: 1.0e+17 cm^-3
Depletion width: 1072.1 nm
Total band bending: 107.2 eV
Change from varying field: -1.73e-05 eV
Unlowered barrier: 1.50 eV
Remaining barrier: 1.3277 eV
Temperature: 300 K
Thermal energy kT: 0.02585 eV
Thermionic factor, formula: 784.6 (dimensionless)
Thermionic factor, integral: 784.6 (dimensionless)
Lowering if kappa is forgotten: 0.5366 eV
Trial relative permittivity: 6.5 (dimensionless)
Lowering at trial permittivity: 0.2105 eV
```
